# On-resistance and breakdown voltage of a uniformly doped unipolar drift region

A power switch must withstand a high voltage when it is off and conduct with little resistance when it is on. In a vertical unipolar device both tasks fall to a lightly doped layer, the drift region. This question concerns an n-type drift region occupying $0<x<W$, with uniform donor density $N$.

At $x=0$ lies the blocking junction, whose other side is so heavily doped, or so metallic, that its own depletion width is negligible. At $x=W$ lies a heavily doped n-type contact. All quantities depend on $x$ alone, and all donors are ionized. The permittivity is $\epsilon=\epsilon_r\epsilon_0$, the low-field electron mobility along the current is $\mu$, and $q>0$ is the elementary charge.

Breakdown is taken to occur when the largest field magnitude in the layer reaches a critical value $E_c$. Both $E_c$ and $\mu$ are treated as material constants, independent of $N$ and $W$. The built-in voltage of the junction is neglected.

## Part (a)

**Question.** The layer is designed so that, at the breakdown voltage $V_B$, it is just fully depleted: the field falls to zero at $x=W$. Find the required thickness and doping in terms of $V_B$, $E_c$, $\epsilon$ and $q$.

**Answer.** In the off-state the contact at $x=W$ is positive relative to the junction. The electric field therefore points towards negative $x$. Write its component as $E_x=-E$, where $E\ge 0$ is the magnitude.

Where the electrons have been removed, the charge density is that of the ionized donors, $+qN$. Gauss's law gives

$$\frac{dE_x}{dx}=\frac{qN}{\epsilon}
\qquad\Longrightarrow\qquad
\frac{dE}{dx}=-\frac{qN}{\epsilon}.$$

The magnitude is thus largest at the junction, where it equals $E_c$ at breakdown. Integrating from $x=0$,

$$E(x)=E_c-\frac{qN}{\epsilon}x .$$

The condition $E(W)=0$ fixes the product of doping and thickness:

$$qNW=\epsilon E_c. \tag{1}$$

The left side is the donor charge per unit area. A larger charge would require a junction field above $E_c$ to deplete it completely.

The potential difference across the layer is

$$V_B=-\int_0^W E_x\,dx=\int_0^W E\,dx .$$

The field profile is a triangle of height $E_c$ and base $W$, so

$$V_B=\frac{E_cW}{2}
\qquad\Longrightarrow\qquad
W=\frac{2V_B}{E_c}. \tag{2}$$

Inserting this thickness in equation (1) gives

$$N=\frac{\epsilon E_c}{qW}=\frac{\epsilon E_c^2}{2qV_B}. \tag{3}$$

A higher blocking voltage requires a thicker layer and a lower doping. Doubling $V_B$ at fixed $E_c$ doubles $W$ and halves $N$.

This calculation assumes a sharp boundary between depleted and neutral material, whereas thermal motion smears that boundary. The numerical check solves Poisson's equation with Boltzmann-distributed electrons at 300 K instead. For the three materials of part (d), at 600 V and 1200 V, the peak field differs from $E_c$ by at most about $2\times10^{-5}$, relative to $E_c$. In this check the doping $N$ continues into a neutral bulk in place of the heavily doped contact. The depleted width, measured to the point where the electron density is $N/2$, is more sensitive to the smearing and differs from $W$ by at most about $8\times10^{-4}$, relative to $W$. Both errors are small, so the sharp boundary is an adequate approximation here.

## Part (b)

**Question.** In the on-state, electrons enter the drift region uniformly over its area and no holes are injected. Find the specific on-resistance $R_{\rm on}$ of the layer designed in part (a), meaning its resistance multiplied by its area. Express it in terms of $V_B$, $\epsilon$, $\mu$ and $E_c$, and explain the power of $E_c$.

**Answer.** With no holes injected and the layer neutral, the electron density equals the donor density $N$. Any depletion remaining in the on-state is neglected. At low field the current density has magnitude

$$J=q\mu N E_{\rm on},$$

where $E_{\rm on}$ is the magnitude of the uniform on-state field. The voltage across the layer is $E_{\rm on}W$. Since resistance times area equals voltage divided by current density,

$$R_{\rm on}=\frac{E_{\rm on}W}{J}=\frac{W}{q\mu N}. \tag{4}$$

Equation (1) gives $qN=\epsilon E_c/W$. Substituting this and then equation (2),

$$R_{\rm on}=\frac{W^2}{\epsilon\mu E_c}
=\frac{1}{\epsilon\mu E_c}\left(\frac{2V_B}{E_c}\right)^2,$$

and hence

$$\boxed{R_{\rm on}=\frac{4V_B^2}{\epsilon\mu E_c^3}.} \tag{5}$$

The unit is $\Omega\,\mathrm{m^2}$. The three powers of $E_c$ can be traced through equation (4). A larger critical field makes the layer thinner, $W\propto 1/E_c$, and permits a higher doping, $N\propto E_c^2$. The resistance depends on $W/N$, which is proportional to $1/E_c^3$. Similarly, $W\propto V_B$ and $N\propto1/V_B$ together give the factor $V_B^2$.

The neglect of the built-in voltage $V_{\rm bi}$ can now be assessed. Equations (2) and (3) imply $W=\sqrt{2\epsilon V_B/(qN)}$. At zero applied voltage the same depletion calculation, with $V_{\rm bi}$ in place of $V_B$, gives a depleted width $\sqrt{2\epsilon V_{\rm bi}/(qN)}$. This is a fraction $\sqrt{V_{\rm bi}/V_B}$ of the layer. Neglecting it therefore requires $\sqrt{V_{\rm bi}/V_B}\ll1$, so equation (5) is a high-voltage result. The square root makes the correction fall slowly: for $V_{\rm bi}=3$ V and $V_B=1200$ V the fraction is still 5 percent.

Equation (5) will be called the unipolar limit here. Whether it is a true minimum depends on which designs are admitted, as the next part shows.

## Part (c)

**Question.** Now let $N$ and $W$ vary independently, while $V_B$ and $E_c$ remain fixed. The field need not vanish at the contact, and part of the layer may remain undepleted. Find the smallest specific on-resistance of a uniformly doped layer and compare it with the result of part (b).

**Answer.** Define the dimensionless donor charge

$$s=\frac{qNW}{\epsilon E_c}.$$

The design of part (a) has $s=1$. There are two cases to examine.

**Fully depleted layer, $0<s\le1$.** The field at the contact is

$$E(W)=E_c-\frac{qNW}{\epsilon}=E_c(1-s)\ge0 .$$

For $s<1$ the profile is a trapezoid. This is called punch-through: the remaining field ends on charge in the heavily doped contact. The breakdown voltage is the area under the profile:

$$V_B=\int_0^W\left(E_c-\frac{qN}{\epsilon}x\right)dx
=E_cW-\frac{qNW^2}{2\epsilon}
=E_cW\left(1-\frac{s}{2}\right).$$

Therefore

$$W=\frac{V_B}{E_c(1-s/2)} .$$

The definition of $s$ gives $qN=s\epsilon E_c/W$. Equation (4), which holds for any uniformly doped layer that is neutral in the on-state, becomes

$$R_{\rm on}=\frac{W}{q\mu N}
=\frac{W^2}{s\,\epsilon\mu E_c}
=\frac{V_B^2}{\epsilon\mu E_c^3}\,
\frac{1}{s(1-s/2)^2}. \tag{6}$$

At $s=1$ the last factor is $1/(1/2)^2=4$, which recovers equation (5). As $s\to0$ the thickness approaches $V_B/E_c$, but equation (6) diverges because the donors supply too few electrons. At such low doping, electrons spilling in from a heavily doped contact can no longer be ignored, and equation (4) fails before this limit is reached.

To minimize the resistance, maximize $f(s)=s(1-s/2)^2$. The product rule gives

$$f'(s)=\left(1-\frac{s}{2}\right)^2
-s\left(1-\frac{s}{2}\right)
=\left(1-\frac{s}{2}\right)\left(1-\frac{3s}{2}\right).$$

On $0<s\le1$ the first factor is positive. The second changes from positive to negative at $s=2/3$, so this is the maximum of $f$ on the interval. Its value is

$$f\left(\frac23\right)=\frac23\left(\frac23\right)^2=\frac{8}{27}.$$

**Partly undepleted layer, $s>1$.** At breakdown the depleted width is now

$$d=\frac{\epsilon E_c}{qN}=\frac{W}{s}<W .$$

The field is a triangle of base $d$, so $V_B=E_cd/2$. This fixes $d$ and $N$ at the values of $W$ and $N$ found in part (a). The actual thickness is larger, $W=sd$, and equation (4) gives

$$R_{\rm on}=\frac{sd}{q\mu N}
=s\,\frac{4V_B^2}{\epsilon\mu E_c^3}.$$

The undepleted material adds resistance without adding blocking voltage. Since $s>1$, every such design is worse than that of part (a).

The minimum over both cases is therefore

$$\boxed{R_{\min}=\frac{27}{8}\frac{V_B^2}{\epsilon\mu E_c^3}
=\frac{27}{32}R_{\rm on}^{(s=1)}.} \tag{7}$$

This is about 16 percent below equation (5). At the optimum,

$$W=\frac{V_B}{E_c(2/3)}=\frac{3V_B}{2E_c},
\qquad
N=\frac{2}{3}\frac{\epsilon E_c}{qW}
=\frac{4\epsilon E_c^2}{9qV_B}.$$

Compared with part (a), the thickness is reduced to $3/4$ and the doping to $8/9$. The thinner layer more than compensates for the lower electron density, since $(3/4)/(8/9)=27/32$. A numerical minimization over the doping of fully depleted layers, with the thickness solved from the voltage condition, gives the prefactor 3.3750. A coarse grid scan over doping and thickness, including partly undepleted layers, finds nothing lower, its best value being 3.378.

Thus equation (5) is the minimum among uniformly doped layers in which the field falls to zero at or before the contact. It is not the minimum among all uniformly doped layers. Neither equation (5) nor equation (7) bounds a layer whose doping varies with $x$, since both were derived for uniform $N$. The 16 percent saving also relies on using the same $E_c$ for both field shapes. Avalanche breakdown depends on ionization accumulated along the carriers' path, so a more precise treatment would let the critical peak field depend on the profile.

## Part (d)

**Question.** Use the design of part (a) to compare silicon, 4H-SiC and GaN at $V_B=1200$ V. Take the following rough representative inputs.

| Material | $\epsilon_r$ | $\mu$ (m²/(V s)) | $E_c$ (V/m) |
|---|---:|---:|---:|
| Si | 12 | 0.14 | $2.5\times10^7$ |
| 4H-SiC | 10 | 0.09 | $2.5\times10^8$ |
| GaN | 10 | 0.10 | $3.0\times10^8$ |

Find the thickness, doping and specific on-resistance of each layer. Also find the area needed for a drift resistance of $0.01\ \Omega$.

**Answer.** For silicon, $\epsilon=12\epsilon_0=1.063\times10^{-10}$ F/m. Equations (2) and (3) give

$$W=\frac{2(1200)}{2.5\times10^7}\ \mathrm{m}
=9.6\times10^{-5}\ \mathrm{m},$$

$$N=\frac{(1.063\times10^{-10})(2.5\times10^7)^2}
{2(1.602\times10^{-19})(1200)}\ \mathrm{m^{-3}}
\approx1.7\times10^{20}\ \mathrm{m^{-3}}.$$

For the resistances, the common numerator in equation (5) is $4(1200)^2=5.76\times10^6$ in SI units. Hence, in $\Omega\,\mathrm{m^2}$,

$$R_{\rm Si}=\frac{5.76\times10^6}
{(1.063\times10^{-10})(0.14)(2.5\times10^7)^3}
\approx2.5\times10^{-5},$$

$$R_{\rm SiC}=\frac{5.76\times10^6}
{(8.854\times10^{-11})(0.09)(2.5\times10^8)^3}
\approx4.6\times10^{-8},$$

$$R_{\rm GaN}=\frac{5.76\times10^6}
{(8.854\times10^{-11})(0.10)(3.0\times10^8)^3}
\approx2.4\times10^{-8}.$$

The thicknesses and dopings of the other two layers follow from equations (2) and (3) in the same way:

| Material | $W$ (m) | $N$ (m⁻³) |
|---|---:|---:|
| Si | $9.6\times10^{-5}$ | $1.7\times10^{20}$ |
| 4H-SiC | $9.6\times10^{-6}$ | $1.4\times10^{22}$ |
| GaN | $8.0\times10^{-6}$ | $2.1\times10^{22}$ |

Since $1\ \Omega\,\mathrm{m^2}=10^7\ \mathrm{m\Omega\,cm^2}$, the specific resistances are about 250, 0.46 and 0.24 $\mathrm{m\Omega\,cm^2}$ for Si, 4H-SiC and GaN respectively.

The area for a resistance $R$ is $A=R_{\rm on}/R$. With $R=0.01\ \Omega$, the areas are about $2.5\times10^{-3}$, $4.6\times10^{-6}$ and $2.4\times10^{-6}\ \mathrm{m^2}$, in the same order. These are areas for the drift region alone. A complete device also has channel, substrate and contact resistances, which matter more when the drift resistance is small.

## Part (e)

**Question.** Explain the advantage of 4H-SiC and GaN over silicon in terms of the material constants. How secure is the comparison if the critical fields are uncertain, and when does the unipolar formula cease to apply?

**Answer.** At equal $V_B$, the factor $4V_B^2$ cancels from the ratio of two resistances. For a material M,

$$\frac{R_{\rm Si}}{R_{\rm M}}
=\frac{\epsilon_{\rm M}}{\epsilon_{\rm Si}}\,
\frac{\mu_{\rm M}}{\mu_{\rm Si}}
\left(\frac{E_{c,\rm M}}{E_{c,\rm Si}}\right)^3 .$$

The inputs give

$$\frac{R_{\rm Si}}{R_{\rm SiC}}
\approx0.833\times0.643\times1000\approx540,$$

$$\frac{R_{\rm Si}}{R_{\rm GaN}}
\approx0.833\times0.714\times1728\approx1.0\times10^3 .$$

In both cases the permittivity and mobility factors are below one and favour silicon. The cubed critical field outweighs them. For 4H-SiC, a critical field ten times larger makes the layer ten times thinner and permits about 83 times the doping.

The cube also magnifies errors. If $E_c$ is 10 percent lower than assumed, a layer redesigned for the same $V_B$ has an $R_{\rm on}$ larger by the factor $1/0.9^3\approx1.37$. A layer already built to the design of part (a) would instead keep its resistance and break down at $0.9^2=0.81$ of the intended voltage. If only the 4H-SiC layer is redesigned for a critical field 10 percent lower, the factor 1.37 reduces its advantage over silicon from about 540 to about 390, which is still large.

The comparison between 4H-SiC and GaN is less secure. Their resistance ratio is about 1.9, of which $(3.0/2.5)^3\approx1.7$ comes from a 20 percent difference in the rough critical fields. With equal critical fields, the mobility ratio would leave a factor of only about 1.1.

Equation (5) ceases to apply when its assumptions fail:

- In a bipolar device, injected electrons and holes can raise the carrier density far above $N$. Equation (4) then no longer gives the resistance, and silicon can conduct better than its unipolar value.
- If p-type and n-type columns alternate across the layer, their depletion charges can largely cancel on average. The doping of the conducting columns is then no longer tied to the blocking field by equation (1).
- If $E_c$ or $\mu$ varies appreciably with doping, the values appropriate to the designed layer must be used. The simple scaling $R_{\rm on}\propto V_B^2$ is then modified.
- If the on-state field is high enough for the electron velocity to depart from $\mu E_{\rm on}$, the resistance depends on current and the low-field formula fails.

## Table of computed values

```
Breakdown voltage: 1200 V
Temperature for Poisson test: 300 K
Chosen drift resistance: 0.01 ohm
Si relative permittivity (rough input): 12
Si mobility (rough input): 0.14 m^2/(V s)
Si critical field (rough input): 2.5e+07 V/m
Si permittivity: 1.063e-10 F/m
Si thickness: 9.60e-05 m
Si doping: 1.73e+20 m^-3
Si R_on: 2.48e-05 ohm m^2 = 248 mohm cm^2
Si punch-through minimum: 2.09e-05 ohm m^2
Si area for chosen resistance: 2.48e-03 m^2
4H-SiC relative permittivity (rough input): 10
4H-SiC mobility (rough input): 0.09 m^2/(V s)
4H-SiC critical field (rough input): 2.5e+08 V/m
4H-SiC permittivity: 8.854e-11 F/m
4H-SiC thickness: 9.60e-06 m
4H-SiC doping: 1.44e+22 m^-3
4H-SiC R_on: 4.63e-08 ohm m^2 = 0.463 mohm cm^2
4H-SiC punch-through minimum: 3.90e-08 ohm m^2
4H-SiC area for chosen resistance: 4.63e-06 m^2
GaN relative permittivity (rough input): 10
GaN mobility (rough input): 0.10 m^2/(V s)
GaN critical field (rough input): 3.0e+08 V/m
GaN permittivity: 8.854e-11 F/m
GaN thickness: 8.00e-06 m
GaN doping: 2.07e+22 m^-3
GaN R_on: 2.41e-08 ohm m^2 = 0.241 mohm cm^2
GaN punch-through minimum: 2.03e-08 ohm m^2
GaN area for chosen resistance: 2.41e-06 m^2
4H-SiC/Si permittivity factor: 0.833
4H-SiC/Si mobility factor: 0.643
4H-SiC/Si cubed-field factor: 1000
Si/4H-SiC resistance ratio: 536
GaN/Si permittivity factor: 0.833
GaN/Si mobility factor: 0.714
GaN/Si cubed-field factor: 1728
Si/GaN resistance ratio: 1029
4H-SiC/GaN resistance ratio: 1.92
R_on factor if E_c is 10 percent lower: 1.37
Numerical minimum prefactor: 3.3750
Optimum/triangular doping: 0.8889
Optimum/triangular thickness: 0.7500
Coarse-scan minimum prefactor: 3.378
Largest relative peak-field error: 2.2e-05
Largest relative resistance error: 7.7e-04
```
